\section*{Resonant Spin Amplification by a Periodic Train of Pump Pulses}

\section{The question}

A circularly polarized pump laser strikes a lightly n-doped GaAs layer every $T=13.2$ ns, a repetition rate of 75.76 MHz. Each pulse adds a packet of electron spin $S_0$ along the beam direction $z$. A static magnetic field $B$ is applied along $x$, perpendicular to the beam. A weak probe pulse arrives at a delay $d$ after the latest pump pulse, with $0\le d<T$, and measures the total spin component $S$ along $z$.

Take the electron g-factor as $g=-0.44$ and the spin lifetime as $\tau=100$ ns, a rough typical value near 5 K. In parts (a) to (e) assume that

\begin{itemize}
\item the pulses are short, identical and weak, so that each adds $S_0$ without disturbing the spin already present;
\item all electrons have the same $g$, and both spin components perpendicular to $B$ decay at the rate $1/\tau$;
\item there is no nuclear field, and no spin leaves the probed spot.
\end{itemize}

Constants: $h=6.62607\times10^{-34}$ J\,s, $\mu_B=9.27401\times10^{-24}$ J/T, and $\hbar=h/2\pi$.

\section{Part (a): one packet and the sum over packets}

\textbf{Question.} Starting from the Zeeman Hamiltonian $H=\tfrac12 g\mu_B B\sigma_x$, find the $z$ spin of one packet at age $t$. Then sum all earlier packets to obtain the steady-state signal $S(d)$ in real form.

\textbf{Model answer.} Let $\alpha=g\mu_BBt/\hbar$. Because $\sigma_x^2=1$, the evolution operator is
\begin{equation}
e^{-iHt/\hbar}=\cos\frac{\alpha}{2}-i\sigma_x\sin\frac{\alpha}{2}.
\end{equation}
Acting on spin up along $z$, it gives the amplitudes $\cos(\alpha/2)$ for up and $-i\sin(\alpha/2)$ for down. Hence
\begin{equation}
\langle\sigma_z\rangle=\cos^2\frac{\alpha}{2}-\sin^2\frac{\alpha}{2}=\cos\alpha .
\end{equation}
The cosine is even, so the sign of $g$ drops out. With decay included, one packet contributes
\begin{equation}
S_0e^{-t/\tau}\cos\Omega t,\qquad \Omega=\frac{|g|\mu_BB}{\hbar}.
\end{equation}

At delay $d$ the packets have ages $d+nT$, with $n=0,1,2,\dots$. Define $q=e^{-T/\tau}$, the fraction of a packet's length that survives one period, and $\theta=\Omega T$, the angle turned in one period. Writing the cosine as the real part of an exponential gives
\begin{align}
\frac{S(d)}{S_0}&=\mathrm{Re}\sum_{n=0}^{\infty}e^{(i\Omega-1/\tau)(d+nT)}
=\mathrm{Re}\left[e^{(i\Omega-1/\tau)d}\sum_{n=0}^{\infty}\left(qe^{i\theta}\right)^n\right]\nonumber\\
&=\mathrm{Re}\,\frac{e^{(i\Omega-1/\tau)d}}{1-qe^{i\theta}} .
\label{complex}
\end{align}
The geometric series converges because $|qe^{i\theta}|=q<1$. Multiply numerator and denominator by $1-qe^{-i\theta}$. The denominator becomes
\begin{equation}
D=(1-qe^{i\theta})(1-qe^{-i\theta})=1-2q\cos\theta+q^2 ,
\end{equation}
and, since $\theta=\Omega T$, the numerator becomes $e^{-d/\tau}[e^{i\Omega d}-qe^{i\Omega(d-T)}]$. The real part is
\begin{equation}
\frac{S(d)}{S_0}=e^{-d/\tau}\,\frac{\cos\Omega d-q\cos\Omega(d-T)}{1-2q\cos\theta+q^2}.
\label{real}
\end{equation}

As an independent test, the Bloch equation was integrated numerically with a kick $S_0$ at each of 600 pulses. At $d=3$ ns and fields of 0.2, 5.0 and 12.5 mT, the result agreed with \eqref{real} to within $10^{-6}S_0$.

\section{Part (b): the peak spacing}

\textbf{Question.} The probe arrives immediately after a pump pulse. Find all fields at which $S$ is a maximum, and show that they are spaced by about 12 mT. Does the result change if the probe arrives immediately before a pump pulse?

\textbf{Model answer.} Setting $d=0$ in \eqref{real} gives $S/S_0=(1-q\cos\theta)/D$. The numerator can be expressed through $D$, because $D+1-q^2=2-2q\cos\theta$. Therefore
\begin{equation}
\frac{S(0^+)}{S_0}=\frac{D+1-q^2}{2D}=\frac12+\frac{1-q^2}{2\,(1-2q\cos\theta+q^2)} .
\label{poisson}
\end{equation}
The field now enters through $\cos\theta$ alone. The right side increases steadily with $\cos\theta$, so the maxima lie where $\cos\theta=1$, that is, where $\Omega T=2\pi m$ with $m$ any integer. Inserting $\Omega$,
\begin{equation}
B_m=\frac{2\pi m\hbar}{|g|\mu_BT}=m\,\Delta B,\qquad
\Delta B=\frac{h}{|g|\mu_BT}.
\label{spacing}
\end{equation}
Numerically,
\begin{equation}
\Delta B=\frac{6.62607\times10^{-34}}{0.44\times9.27401\times10^{-24}\times13.2\times10^{-9}}\ \mathrm{T}
=0.0123\ \mathrm{T}=12.3\ \mathrm{mT}.
\end{equation}

At $B_m$ every packet makes $m$ whole turns between pulses, so each new packet is parallel to all the old ones. At $m=1$ the angular frequency is $2\pi/T=0.476$ rad/ns. The lifetime does not appear in \eqref{spacing}: decay shortens the old packets but does not turn them.

The explicit sum of 600 packets, scanned from $-40$ to 40 mT, has seven maxima, at 0, $\pm12.302$, $\pm24.603$ and $\pm36.905$ mT. These positions were located on the summed curve without using \eqref{spacing}.

Immediately before a pulse, the newest packet is still missing, so $S(T^-)=S(0^+)-S_0$. Subtracting a constant moves no maximum, and the spacing is the same.

\section{Part (c): height and visibility}

\textbf{Question.} For $d=0^+$, find the maximum and minimum of $S$ and their ratio. How many packets supply 99\% of a peak? Evaluate the excess of the ratio over one, as a measure of how well the peaks can be seen, for lifetimes of 100, 13.2 and 2 ns at fixed $T$.

\textbf{Model answer.} At a maximum $D=(1-q)^2$, and at a minimum, where $\cos\theta=-1$, $D=(1+q)^2$. Using $1-q^2=(1-q)(1+q)$ in \eqref{poisson},
\begin{align}
\frac{S_{\max}}{S_0}&=\frac12+\frac{1+q}{2(1-q)}=\frac{1}{1-q},\\
\frac{S_{\min}}{S_0}&=\frac12+\frac{1-q}{2(1+q)}=\frac{1}{1+q}.
\end{align}
Dividing, and then multiplying top and bottom by $e^{T/2\tau}$,
\begin{equation}
\frac{S_{\max}}{S_{\min}}=\frac{1+q}{1-q}=\coth\frac{T}{2\tau},
\qquad
\frac{S_{\max}}{S_{\min}}-1=\frac{2q}{1-q}=\frac{2}{e^{T/\tau}-1}.
\label{contrast}
\end{equation}

For $\tau=100$ ns, $q=e^{-0.132}=0.876$. The peak is $8.09\,S_0$ and the valley $0.533\,S_0$. A quarter of a spacing from a peak the signal is already down to $0.566\,S_0$, so the curve consists of narrow peaks on a nearly flat floor.

On resonance the first $N$ packets sum to $(1-q^N)/(1-q)$, a fraction $1-q^N$ of the peak. This reaches 0.99 when $N\ge(\tau/T)\ln100=34.9$, hence at 35 packets.

The excess of the ratio over one is 14.2 for $\tau=100$ ns, 1.16 for $\tau=13.2$ ns and 0.0027 for $\tau=2$ ns. In the limit $\tau\ll T$ it falls as $2e^{-T/\tau}$: each packet has decayed before the next arrives. In the opposite limit $\tau\gg T$ the peak height grows as $\tau/T$. The spacing formula holds in both limits, but it can be used only where the peaks can be seen.

\section{Part (d): width}

\textbf{Question.} For $d=0^+$, find the field offset at which the signal above the level $S_0/2$ has fallen to half its peak value. Give the limit for $\tau\gg T$ and state when no such offset exists.

\textbf{Model answer.} The part of \eqref{poisson} above $1/2$ is proportional to $1/D$. It is halved when $D$ is twice its minimum, $D=2(1-q)^2$. Using $1-\cos\theta=2\sin^2(\theta/2)$,
\begin{equation}
D=(1-q)^2+2q(1-\cos\theta)=(1-q)^2+4q\sin^2\frac{\theta}{2}.
\label{dsin}
\end{equation}
The half-height condition is therefore $4q\sin^2(\theta_h/2)=(1-q)^2$, or
\begin{equation}
\sin\frac{\theta_h}{2}=\frac{1-q}{2\sqrt q}=\frac{e^{T/2\tau}-e^{-T/2\tau}}{2}=\sinh\frac{T}{2\tau}.
\end{equation}
Since $\theta$ advances by $2\pi$ over one spacing, the half width in field is
\begin{equation}
B_h=\frac{\theta_h}{2\pi}\Delta B=\frac{\Delta B}{\pi}\arcsin\left(\sinh\frac{T}{2\tau}\right).
\end{equation}
A solution needs $\sinh(T/2\tau)\le1$. For shorter lifetimes the signal does not fall to the half level even midway between peaks.

For $\tau\gg T$, both functions may be replaced by their arguments, so $\theta_h\simeq T/\tau$ and
\begin{equation}
B_h\simeq B_L=\frac{\Delta B}{2\pi}\frac{T}{\tau}=\frac{\hbar}{|g|\mu_B\tau}.
\label{bl}
\end{equation}
The example gives 0.2588 mT from the full expression and 0.2584 mT from the limit. Under the assumptions listed at the start, the two measurements therefore separate: the spacing gives $|g|$ when $T$ is known, and the width then gives $\tau$.

\section{Part (e): other probe delays}

\textbf{Question.} (i) Find the spacing of the positive maxima at $d=T/2$. (ii) The probe now arrives a short time $\delta$ before the next pump pulse. For $\tau\gg T$, find the shift of the $m$th peak and evaluate it for $m=5$, $\delta=0.1$ ns.

\textbf{Model answer.} (i) At $d=T/2$ both cosines in \eqref{real} equal $\cos(\theta/2)$. Let $u=\cos(\theta/2)$. From \eqref{dsin}, with $\sin^2(\theta/2)=1-u^2$, one has $D=(1+q)^2-4qu^2$, so
\begin{equation}
\frac{S(T/2)}{S_0}=\frac{\sqrt q\,(1-q)\,u}{(1+q)^2-4qu^2}.
\end{equation}
The derivative of $u/D$ with respect to $u$ is $(D+8qu^2)/D^2>0$. The signal therefore rises steadily with $u$, and its maxima lie at $u=1$, where $\theta=4\pi k$ with $k$ an integer. These are the even resonances, and their spacing is $2\Delta B=24.6$ mT. The odd resonances have $u=-1$ and are inverted. The first has the value $-\sqrt q/(1-q)=-7.57$ in units of $S_0$: the packets are again parallel to one another, but at the moment of probing they all point along $-z$. The regular comb of equal upright peaks 12.3 mT apart thus belongs to probing close to a pump pulse: the $m$th peak keeps nearly its full height and position when the time between the probe and the nearest pulse is much shorter than the precession period $T/|m|$. At intermediate delays the resonances still recur near the fields $B_m$, but with unequal heights, asymmetric shapes and displaced maxima. At $d=T/3$, for example, the positive maxima lie near 0, 11.8, 25.0 and 36.9 mT, with heights 7.7, 1.8, 1.8 and 7.7 in units of $S_0$.

(ii) Put $d=T-\delta$ in \eqref{complex}:
\begin{equation}
\frac{S}{S_0}=\mathrm{Re}\,\frac{q\,e^{\delta/\tau}e^{i\theta}e^{-i\Omega\delta}}{1-qe^{i\theta}} .
\end{equation}
Let $\Omega_m=2\pi m/T$, $x=(\Omega-\Omega_m)\tau$ and $\varphi=\Omega_m\delta$. Then $qe^{i\theta}=e^{-(T/\tau)(1-ix)}$. For $T/\tau$ and $\delta/\tau$ small and $x$ of order one, the denominator is $(T/\tau)(1-ix)$ to leading order and the numerator is $e^{-i\varphi}$. Hence
\begin{equation}
\frac{S}{S_0}\simeq\frac{\tau}{T}\,\mathrm{Re}\,\frac{e^{-i\varphi}(1+ix)}{1+x^2}
=\frac{\tau}{T}\,\frac{\cos\varphi+x\sin\varphi}{1+x^2}.
\end{equation}
Substitute $x=\tan\psi$, for which $1/(1+x^2)=\cos^2\psi$:
\begin{equation}
\frac{\cos\varphi+x\sin\varphi}{1+x^2}=\cos\psi\cos(\psi-\varphi)=\tfrac12\left[\cos\varphi+\cos(2\psi-\varphi)\right].
\end{equation}
For $|\varphi|<\pi$, and not so close to $\pi$ that $x$ becomes large, the maximum is at $\psi=\varphi/2$. Since $x=1$ corresponds to a field offset $B_L$,
\begin{equation}
\delta B_m\simeq B_L\tan\frac{\Omega_m\delta}{2}.
\label{shift}
\end{equation}
The shift is outward, towards larger $|B|$. For the fifth peak $\varphi=5\times0.476\times0.1=0.238$, and $\delta B_5=0.2584\tan(0.119)=0.031$ mT. The maximum of the explicit sum is displaced by the same amount to this accuracy. It is small beside the 12.3 mT spacing.

\section{Part (f): the real layer}

\textbf{Question.} Which neglected effects change the spacing in n-GaAs near 5 K, and which change mainly the height or position of the peaks? Use these rough values: density $n=10^{16}$ cm$^{-3}$, effective mass 0.067 electron masses, $dg/dE=6.3$ eV$^{-1}$, mean hyperfine constant $A=90$ $\mu$eV with nuclear spin $I=3/2$, diffusion constant $D_s=10$ cm$^2$/s, and laser spot radius $w=50$ $\mu$m.

\textbf{Model answer.}

\emph{Value of $g$.} The free-electron Fermi energy $\hbar^2(3\pi^2n)^{2/3}/2m^*$ is 2.53 meV. It changes $g$ to $-0.44+6.3\times0.00253=-0.424$ and the spacing to 12.8 mT, about 4\% above 12.3 mT. This only indicates the possible size of the effect. At this density the donor binding energy, between 5.5 and 6 meV in the hydrogenic model depending on the dielectric constant used, exceeds the Fermi energy, and the layer lies somewhat below the transition to metallic conduction, so its electrons are not a free Fermi gas.

\emph{Spread of $g$.} In the same free-electron picture, the thermal window $-df/dE$ of the Fermi function has standard deviation $\pi k_B\Theta/\sqrt3$, where $k_B\Theta=0.431$ meV at 5 K. The resulting spread is $\sigma_g=0.0049$. If each electron kept its energy, a Gaussian spread of this size would reduce the signal at the nominal first and fifth resonances to 0.84 and 0.40 of the ideal height. Energy exchange weakens this. For a spin hopping at rate $k$ each way between frequency offsets $\pm\sigma_\Omega$, the decay rates are $k\pm\sqrt{k^2-\sigma_\Omega^2}$. The slower is about $\sigma_\Omega^2/2k=\sigma_\Omega^2\tau_c$ for fast hopping, with $\tau_c=1/2k$. A rough $\tau_c=10$ ps gives a dephasing time of order 0.1 ms at the fifth peak, far longer than $\tau$.

\emph{Nuclei.} Fully polarized nuclei would act on the electrons as a field $AI/(|g|\mu_B)=5.3$ T. A polarization of only 0.023\% along $B$ moves the pattern by a tenth of a spacing. If its size and direction stay constant during the field scan, the spacing survives. If its size varies with $B$, or if it reverses when $B$ does, the peaks are in general no longer evenly spaced by $\Delta B$.

\emph{Diffusion.} Let pump and probe both have the profile $e^{-2r^2/w^2}$, with variance $w^2/4$ per axis. Diffusion adds $2D_st$ to the variance of the spin packet. The overlap of two Gaussians in the plane is inversely proportional to the sum of their variances, so it falls by the factor
\begin{equation}
\frac{w^2/2}{w^2/2+2D_st}=\frac{1}{1+4D_st/w^2}.
\end{equation}
At $t=100$ ns this is 0.86, a modest loss for packets one lifetime old. Older packets lose more, which also broadens the peak. Summing all packets with this factor lowers the peak from 8.09 to 7.15 $S_0$ and raises the half width from 0.259 to 0.293 mT. A lifetime read from this width without allowing for diffusion would be about 88 ns instead of 100 ns.

\emph{Strong pulses.} If each pulse erases the same fraction $f$ of both spin components perpendicular to $B$, $q$ in the geometric sum becomes $(1-f)q$. For a probe just after a pulse, this is equivalent to a shorter lifetime $\tau'$, with $1/\tau'=1/\tau-\ln(1-f)/T$; between pulses the spin still decays with lifetime $\tau$. A chosen $f=5\%$ gives $\tau'=72$ ns, and the peak width then measures $\tau'$, not $\tau$. A real pulse need not act equally on the two components: a 5\% loss of the $z$ component alone gives the same peak height but a smaller width, which would be read as a lifetime of about 85 ns. The peaks become lower and broader, but the factor is real and turns no spin, so the spacing is unchanged.

\emph{Delayed transfer.} Suppose spin reaches the resident electrons over a recombination time $\tau_r$, roughly 0.1 ns, and does not precess before the transfer, so that it still points along $z$ on arrival. Averaging $e^{-i\Omega t'}$ over the exponential distribution of transfer times $t'$ gives $1/(1+i\Omega\tau_r)$, a phase lag $\arctan\Omega\tau_r=0.048$ rad at the first peak. By the argument leading to \eqref{shift}, a probe just before the next pulse sees that peak displaced outward by 0.006 mT. For the first few peaks the displacement grows nearly in proportion to $|m|$, so the spacing also increases by about 0.006 mT, or 0.05\%.

\emph{Comparison with the real case.} A mode-locked laser can supply this pulse period, and the lifetime is of the size found in lightly doped GaAs at low temperature. Of the effects estimated here, two matter most for the spacing. If the electrons formed a free Fermi gas, replacing the band-edge value of $g$ by the value at the Fermi energy would move 12.3 mT to 12.8 mT; for electrons bound to donors this estimate need not apply. A nuclear polarization that varies by 0.023\% from one peak to the next would change the spacing by a tenth. At room temperature, with a lifetime of roughly 0.1 ns, \eqref{contrast} gives a relative modulation far too small to measure. The layer must be cold enough for the lifetime to reach at least a few nanoseconds. The remaining values are listed in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
g-factor: -0.44
Pulse period: 13.2 ns; rate: 75.76 MHz
Spin lifetime (rough): 100 ns
Temperature: 5 K; density: 1e+16 cm^-3
Planck constant: 6.626070e-34 J s
Bohr magneton: 9.274010e-24 J/T
Spacing from formula: 12.3016 mT
Spacing from packet-sum peaks: 12.3016 mT
Peak fields (mT): -36.905 -24.603 -12.302 -0.000 12.302 24.603 36.905
First-resonance angular frequency: 0.4760 rad/ns
Survival per period q: 0.87634
Peak spin / one packet: 8.0868
Valley spin / one packet: 0.5330
Quarter-spacing spin / packet: 0.5656
Packets for 99% of peak: 35
Peak shift, 300 to 600 packets: 0.0e+00 packet
Half width, exact: 0.2588 mT
Half width, Lorentzian: 0.2584 mT
Peak/valley minus 1, lifetime 0.1 ns: 9.422e-58
Peak/valley minus 1, lifetime 2 ns: 0.002724
Peak/valley minus 1, lifetime 13.2 ns: 1.164
Peak/valley minus 1, lifetime 100 ns: 14.17
Fifth-peak shift, probe 0.1 ns early: 0.0309 mT
Same shift from estimate: 0.0309 mT
First resonance at half-period delay: -7.5703 packet
Positive-peak spacing at that delay: 24.6032 mT
Effective mass: 0.067 electron masses
Free-electron Fermi energy: 2.526 meV
Thermal energy: 0.431 meV
Energy slope of g (rough): 6.3 per eV
g at Fermi energy: -0.4241; spacing: 12.763 mT
Thermal g spread, standard deviation: 0.00492
Frozen-spread peak 1 / ideal: 0.8397
Frozen-spread peak 5 / ideal: 0.3978
Energy correlation time (rough): 10 ps
Exchange-narrowed time, peak 5: 141.0 us
Mean hyperfine constant (rough): 90 ueV
Full nuclear field: 5.30 T
Nuclear polarization for 0.1-spacing shift: 0.0232 %
Diffusion constant (rough): 10 cm2/s
Laser spot radius (rough): 50 um
Diffusion overlap after 100 ns: 0.8623
Old spin erased per pulse (chosen): 5 %
Effective lifetime with erasure: 72.02 ns
Recombination time (rough): 0.1 ns
Phase lag at first peak: 0.0476 rad
First-peak shift from transfer: 0.0061 mT
\end{verbatim}
